# How does a neutral molecule's axial quadrupole depend on the origin?: a numerical check

```python
"""
Result under test: for a neutral charge distribution, moving the origin by d
along z changes the axial traceless quadrupole by -2*d*mu.
  mu    = sum q z                     axial dipole (C m)
  Theta = (1/2) sum q (3 z^2 - r^2)   axial traceless quadrupole (C m^2)
  Q     = sum q                       net charge; if nonzero, d^2 Q is added
Example: GaCl, Ga at z = 0 and Cl at positive z, Hartree-Fock density.
Lengths passed to the physics functions, and the moments and potentials they
return, are in SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
E = const.e
A0 = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
COULOMB = 1 / (4 * np.pi * const.epsilon_0)
DEBYE = 1e-21 / const.c
NM = 1e-9
DIP, QUAD = 1e-30, 1e-40          # printing units: C m and C m^2


def solve(bond, basis, xc=None, fitted=True):
    """Self-consistent density of GaCl; returns molecule, density, solver."""
    mol = gto.M(atom=[["Ga", (0, 0, 0)], ["Cl", (0, 0, bond / A0)]],
                unit="Bohr", basis=basis, verbose=0, max_memory=3000)
    mf = scf.RHF(mol) if xc is None else dft.RKS(mol)
    if xc is not None:
        mf.xc = xc
    if fitted:
        mf = mf.density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, np.asarray(mf.make_rdm1()), mf


def moments(mol, dm, z0):
    """Dipole vector and traceless quadrupole tensor about (0, 0, z0)."""
    origin = np.array([0, 0, z0 / A0])
    with mol.with_common_orig(origin):
        r1 = mol.intor("int1e_r")
        r2 = mol.intor("int1e_rr")
    charge = mol.atom_charges()
    pos = mol.atom_coords() - origin
    dipole = charge @ pos - np.einsum("xij,ji->x", r1, dm)
    second = np.einsum("a,ax,ay->xy", charge, pos, pos)
    second = second - np.einsum("xij,ji->x", r2, dm).reshape(3, 3)
    theta = 1.5 * second - 0.5 * np.trace(second) * np.eye(3)
    return dipole * E * A0, theta * E * A0**2


def axial(mol, dm, z0):
    dipole, theta = moments(mol, dm, z0)
    return dipole[2], theta[2, 2]


def potential(mol, dm, x, z):
    """Full electrostatic potential of nuclei and electrons at (x, 0, z)."""
    point = np.array([x, 0, z]) / A0
    with mol.with_rinv_origin(point):
        inverse_r = mol.intor("int1e_rinv")
    distance = np.linalg.norm(mol.atom_coords() - point, axis=1)
    value = np.sum(mol.atom_charges() / distance)
    value -= np.einsum("ij,ji->", inverse_r, dm)
    return value * COULOMB * E / A0


def moments_from_potential(mol, dm, z0, radius):
    """Axial dipole and quadrupole from the potential on a sphere."""
    u, weight = np.polynomial.legendre.leggauss(20)
    phi = np.array([potential(mol, dm, radius * np.sqrt(1 - c * c),
                              z0 + radius * c) for c in u])
    result = []
    for order in (1, 2):
        legendre = np.polynomial.legendre.Legendre.basis(order)(u)
        integral = np.sum(weight * phi * legendre)
        result.append((2 * order + 1) / 2 * radius**(order + 1)
                      * integral / COULOMB)
    return result


# Symbolic test with four arbitrary charges at arbitrary points.
q = sp.symbols("q0:4")
xs, ys, zs = sp.symbols("x0:4"), sp.symbols("y0:4"), sp.symbols("z0:4")
shift = sp.symbols("shift")


def symbolic_theta(z_origin):
    return sum(c * (3 * (z - z_origin)**2
                    - (x**2 + y**2 + (z - z_origin)**2)) / 2
               for c, x, y, z in zip(q, xs, ys, zs))


change = symbolic_theta(shift) - symbolic_theta(0)
mu_symbolic = sum(c * z for c, z in zip(q, zs))
assert sp.expand(change + 2 * shift * mu_symbolic - shift**2 * sum(q)) == 0
neutral = {q[3]: -q[0] - q[1] - q[2]}
assert sp.expand((change + 2 * shift * mu_symbolic).subs(neutral)) == 0

# GaCl: quadrupole computed afresh about three origins.
bond = 0.220 * NM
mol, dm, mf = solve(bond, "def2-tzvppd")
masses = mol.atom_mass_list(isotope_avg=True)
z_com = bond * masses[1] / masses.sum()
mu, theta_ga = axial(mol, dm, 0)
mu_com, theta_com = axial(mol, dm, z_com)
mu_cl, theta_cl = axial(mol, dm, bond)
scale = abs(2 * bond * mu)
assert abs(mu_cl - mu) < 1e-7 * abs(mu)
for d, theta in ((z_com, theta_com), (bond, theta_cl)):
    assert abs(theta - theta_ga + 2 * d * mu) < 1e-7 * scale

# Axial symmetry: one independent quadrupole component, no transverse dipole.
vector, tensor = moments(mol, dm, 0)
assert np.max(np.abs(vector[:2])) < 1e-6 * abs(mu)
assert np.allclose(np.diag(tensor)[:2], -theta_ga / 2,
                   rtol=0, atol=1e-6 * abs(theta_ga))

# Origin at which the quadrupole vanishes.
z_zero = theta_ga / (2 * mu)
theta_zero = axial(mol, dm, z_zero)[1]
assert abs(theta_zero) < 1e-7 * scale

# Independent road: moments read from the potential outside the molecule.
radius = 1.3 * NM
mu_pot_ga, theta_pot_ga = moments_from_potential(mol, dm, 0, radius)
mu_pot_cl, theta_pot_cl = moments_from_potential(mol, dm, bond, radius)
change_pot = theta_pot_cl - theta_pot_ga
assert abs(mu_pot_ga - mu) < 1e-4 * abs(mu)
assert abs(mu_pot_cl - mu) < 1e-4 * abs(mu)
assert abs(change_pot + 2 * bond * mu) < 1e-3 * scale

# Ion: one electron removed from the highest occupied orbital, frozen orbitals.
homo = mf.mo_coeff[:, mol.nelectron // 2 - 1]
dm_ion = dm - np.outer(homo, homo)
mu_ion, theta_ion_ga = axial(mol, dm_ion, 0)
mu_ion_cl, theta_ion_cl = axial(mol, dm_ion, bond)
change_ion = theta_ion_cl - theta_ion_ga
excess_ion = change_ion + 2 * bond * mu_ion
assert abs(excess_ion - E * bond**2) < 1e-6 * E * bond**2
assert abs(mu_ion_cl - mu_ion + E * bond) < 1e-6 * E * bond

# Potential on the axis: full value and truncated series from two origins.
distance = 5.0 * NM
phi_full = potential(mol, dm, 0, distance)
phi_dip, phi_quad = [], []
for z0, theta in ((0, theta_ga), (bond, theta_cl)):
    R = distance - z0
    phi_dip.append(COULOMB * mu / R**2)
    phi_quad.append(COULOMB * (mu / R**2 + theta / R**3))
spread_dip = abs(phi_dip[1] - phi_dip[0])
spread_quad = abs(phi_quad[1] - phi_quad[0])
assert spread_quad < 0.5 * spread_dip
assert max(abs(p - phi_full) for p in phi_quad) < 0.05 * abs(phi_full)

# Basis convergence, density-fitting error and change of electronic method.
mol_q, dm_q, _ = solve(bond, "def2-qzvppd")
mu_q, theta_q = axial(mol_q, dm_q, 0)
assert abs(mu_q - mu) < 0.03 * abs(mu)
assert abs(theta_q - theta_ga) < 0.03 * abs(theta_ga)
mol_s, dm_s, mf_s = solve(bond, "def2-svpd")
mu_s, theta_s = axial(mol_s, dm_s, 0)
mol_x, dm_x, _ = solve(bond, "def2-svpd", fitted=False)
mu_x, theta_x = axial(mol_x, dm_x, 0)
assert abs(mu_s - mu_x) < 0.005 * abs(mu_x)
mol_d, dm_d, _ = solve(bond, "def2-tzvppd", xc="PBE0")
mu_d, theta_d = axial(mol_d, dm_d, 0)

# Thermal vibration: classical harmonic estimate, small-basis derivatives taken
# at the input bond length. The HF/SVPD energy minimum lies at 0.226 nm, where
# the bond is softer (166 N/m) and the harmonic rms bond change is 0.0096 nm.
temperature = 1100.0
step = 0.005 * NM
mol_p, dm_p, mf_p = solve(bond + step, "def2-svpd")
mol_m, dm_m, mf_m = solve(bond - step, "def2-svpd")
stiffness = (mf_p.e_tot + mf_m.e_tot - 2 * mf_s.e_tot) * HARTREE / step**2
assert stiffness > 0
amplitude = np.sqrt(const.k * temperature / stiffness)
mu_p, theta_p = axial(mol_p, dm_p, 0)
mu_m, theta_m = axial(mol_m, dm_m, 0)
mu_thermal = abs(mu_p - mu_m) / (2 * step) * amplitude
theta_thermal = abs(theta_p - theta_m) / (2 * step) * amplitude
spacing = (const.k * temperature / const.atm)**(1 / 3)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


CM, CM2 = "1e-30 C m", "1e-40 C m^2"
print("GaCl, HF/def2-TZVPPD, density fitted; z from Ga to Cl")
show("bond length (input)", bond / NM, "nm")
show("centre of mass from Ga", z_com / NM, "nm")
show("dipole mu", mu / DIP, CM)
show("dipole mu, converted", mu / DEBYE, "D")
show("Theta about Ga", theta_ga / QUAD, CM2)
show("Theta about centre of mass", theta_com / QUAD, CM2)
show("Theta about Cl", theta_cl / QUAD, CM2)
show("change Ga to centre of mass", (theta_com - theta_ga) / QUAD, CM2)
show("rule -2 d mu, same move", -2 * z_com * mu / QUAD, CM2)
show("change Ga to Cl", (theta_cl - theta_ga) / QUAD, CM2)
show("rule -2 d mu, same move", -2 * bond * mu / QUAD, CM2)
show("change Ga to Cl, converted",
     (theta_cl - theta_ga) / (DEBYE * const.angstrom), "D angstrom")
show("zero-Theta origin from Ga", z_zero / NM, "nm")
show("sphere radius for potential", radius / NM, "nm", 2)
show("mu from potential, about Ga", mu_pot_ga / DIP, CM)
show("Theta from potential, about Ga", theta_pot_ga / QUAD, CM2)
show("Theta from potential, about Cl", theta_pot_cl / QUAD, CM2)
show("change from potential", change_pot / QUAD, CM2)
show("ion: mu about Ga", mu_ion / DIP, CM)
show("ion: mu about Cl", mu_ion_cl / DIP, CM)
show("ion: change of Theta Ga to Cl", change_ion / QUAD, CM2)
show("ion: -2 d mu with mu about Ga", -2 * bond * mu_ion / QUAD, CM2)
show("ion: remaining term", excess_ion / QUAD, CM2)
show("ion: d^2 Q", E * bond**2 / QUAD, CM2)
show("axial field point from Ga", distance / NM, "nm", 2)
show("full potential there", phi_full * 1e3, "mV")
show("dipole only, origin Ga", phi_dip[0] * 1e3, "mV")
show("dipole only, origin Cl", phi_dip[1] * 1e3, "mV")
show("dipole + quadrupole, origin Ga", phi_quad[0] * 1e3, "mV")
show("dipole + quadrupole, origin Cl", phi_quad[1] * 1e3, "mV")
show("spread, dipole only", spread_dip * 1e3, "mV")
show("spread, dipole + quadrupole", spread_quad * 1e3, "mV")
show("basis shift TZVPPD to QZVPPD, mu", (mu_q - mu) / DIP, CM)
show("basis shift, Theta about Ga", (theta_q - theta_ga) / QUAD, CM2)
show("fitting error (SVPD), mu", (mu_s - mu_x) / DIP, CM, 5)
show("fitting error (SVPD), Theta", (theta_s - theta_x) / QUAD, CM2, 5)
show("PBE0 minus HF, mu", (mu_d - mu) / DIP, CM)
show("PBE0 minus HF, Theta about Ga", (theta_d - theta_ga) / QUAD, CM2)
show("temperature of use (rough)", temperature, "K", 0)
show("gas spacing at 1 atm", spacing / NM, "nm", 2)
show("force constant at input bond length (HF/SVPD)", stiffness, "N/m", 1)
show("thermal rms bond change with that constant", amplitude / NM, "nm")
show("thermal rms change of mu, same constant", mu_thermal / DIP, CM)
show("thermal rms change of Theta (Ga), same constant", theta_thermal / QUAD, CM2)
print("tests ok")
```

Printed output:

```
GaCl, HF/def2-TZVPPD, density fitted; z from Ga to Cl
bond length (input): 0.2200 nm
centre of mass from Ga: 0.0742 nm
dipole mu: -7.6117 1e-30 C m
dipole mu, converted: -2.2819 D
Theta about Ga: -32.5247 1e-40 C m^2
Theta about centre of mass: -21.2358 1e-40 C m^2
Theta about Cl: 0.9670 1e-40 C m^2
change Ga to centre of mass: 11.2888 1e-40 C m^2
rule -2 d mu, same move: 11.2888 1e-40 C m^2
change Ga to Cl: 33.4917 1e-40 C m^2
rule -2 d mu, same move: 33.4917 1e-40 C m^2
change Ga to Cl, converted: 10.0406 D angstrom
zero-Theta origin from Ga: 0.2136 nm
sphere radius for potential: 1.30 nm
mu from potential, about Ga: -7.6117 1e-30 C m
Theta from potential, about Ga: -32.5247 1e-40 C m^2
Theta from potential, about Cl: 0.9670 1e-40 C m^2
change from potential: 33.4917 1e-40 C m^2
ion: mu about Ga: -6.5571 1e-30 C m
ion: mu about Cl: -41.8049 1e-30 C m
ion: change of Theta Ga to Cl: 106.3964 1e-40 C m^2
ion: -2 d mu with mu about Ga: 28.8511 1e-40 C m^2
ion: remaining term: 77.5453 1e-40 C m^2
ion: d^2 Q: 77.5453 1e-40 C m^2
axial field point from Ga: 5.00 nm
full potential there: -2.9763 mV
dipole only, origin Ga: -2.7364 mV
dipole only, origin Cl: -2.9941 mV
dipole + quadrupole, origin Ga: -2.9703 mV
dipole + quadrupole, origin Cl: -2.9862 mV
spread, dipole only: 0.2577 mV
spread, dipole + quadrupole: 0.0159 mV
basis shift TZVPPD to QZVPPD, mu: -0.0225 1e-30 C m
basis shift, Theta about Ga: -0.2993 1e-40 C m^2
fitting error (SVPD), mu: -0.00046 1e-30 C m
fitting error (SVPD), Theta: -0.00170 1e-40 C m^2
PBE0 minus HF, mu: -0.0340 1e-30 C m
PBE0 minus HF, Theta about Ga: 4.6270 1e-40 C m^2
temperature of use (rough): 1100 K
gas spacing at 1 atm: 5.31 nm
force constant at input bond length (HF/SVPD): 213.0 N/m
thermal rms bond change with that constant: 0.0084 nm
thermal rms change of mu, same constant: 2.2777 1e-30 C m
thermal rms change of Theta (Ga), same constant: 4.4860 1e-40 C m^2
tests ok
```
